# Treanor distribution in nitrogen: where its minimum lies and when it fails: test program

```python
"""
Result under test: fast exchange of single vibrational quanta in a gas at
temperature T, for levels E_v = v*E1 - d*v*(v-1), leads to
    N_v/N_0 = exp(-v*E1/(k*T1) + d*v*(v-1)/(k*T))        (Treanor)
with its minimum at v* = 1/2 + E1*T/(2*d*T1) and depth ln = -d*v*^2/(k*T).
E1: first quantum; 2d: drop of the quantum per level; T1: defined by N_1/N_0.
E1 and d come from a computed CASSCF(6,6)/cc-pVDZ potential curve of N2.
Kinetic runs know only rates and detailed balance, not the Treanor formula.
"""
import os
for _name in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[_name] = "1"
import numpy as np
from scipy import constants as const
from scipy.interpolate import BarycentricInterpolator
from pyscf import gto, scf, mcscf, symm, lib

lib.num_threads(1)
HARTREE_MEV = const.physical_constants["Hartree energy in eV"][0] * 1e3
K_MEV = const.k / const.e * 1e3                      # Boltzmann, meV/K
MASS_N14 = 14.003074                                 # atomic mass units


def n2_energy(distance):
    """CASSCF(6,6) energy of N2 (hartree) at a bond length in bohr."""
    mol = gto.M(atom=[["N", (0, 0, 0)], ["N", (0, 0, distance)]], unit="Bohr",
                basis="cc-pvdz", symmetry="D2h", verbose=0)
    mf = scf.RHF(mol)
    mf.irrep_nelec = {"Ag": 6, "B1u": 4, "B2u": 2, "B3u": 2}
    mf.kernel()
    names = np.array(symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb,
                                         mf.mo_coeff))
    wanted = {"Ag": 2, "B1u": 2, "B2u": 0, "B3u": 0, "B2g": 0, "B3g": 0}
    active = sorted(int(np.where(names == s)[0][n]) + 1
                    for s, n in wanted.items())
    mc = mcscf.CASSCF(mf, 6, 6)
    mc.conv_tol = 1e-8
    energy = mc.kernel(mc.sort_mo(active))[0]
    assert mc.converged
    return energy


def vibrational_levels(potential, r_lo, r_hi, n_grid):
    """Rotationless levels (hartree) on a sine grid between hard walls."""
    mu = 0.5 * MASS_N14 * const.atomic_mass / const.m_e
    i = np.arange(1, n_grid)
    sines = np.sqrt(2 / n_grid) * np.sin(np.pi * np.outer(i, i) / n_grid)
    kinetic = (i * np.pi / (r_hi - r_lo)) ** 2 / (2 * mu)
    r = r_lo + (r_hi - r_lo) * i / n_grid
    h = (sines * kinetic) @ sines.T + np.diag(potential(r))
    return np.linalg.eigvalsh(h)


# ---------- levels of N2 from the computed potential curve ----------
R_LO, R_HI, N_NODES, N_LEVELS = 1.60, 3.70, 12, 22
nodes = 0.5 * (R_LO + R_HI) + 0.5 * (R_HI - R_LO) * np.cos(
    np.pi * (np.arange(N_NODES) + 0.5) / N_NODES)
node_energy = np.array([n2_energy(r) for r in nodes])
curve = BarycentricInterpolator(nodes, node_energy - node_energy.min())
check_r = np.array([2.15, 3.05])
check_e = np.array([n2_energy(r) for r in check_r]) - node_energy.min()
interp_error = np.max(np.abs(curve(check_r) - check_e)) * HARTREE_MEV
assert interp_error < 1.5
raw = vibrational_levels(curve, R_LO, R_HI, 160)[:N_LEVELS]
coarse = vibrational_levels(curve, R_LO, R_HI, 120)[:N_LEVELS]
assert np.max(np.abs(raw - coarse)) * HARTREE_MEV < 1e-2
levels = (raw - raw[0]) * HARTREE_MEV
E1 = levels[1]
d = (2 * levels[1] - levels[2]) / 2
assert d > 0


def ladder(top):
    v = np.arange(top + 1)
    return v * E1 - d * v * (v - 1)


def v_star(t_gas, t_1):
    return 0.5 + E1 * t_gas / (2 * d * t_1)


def treanor(v, t_gas, t_1):
    return np.exp(-v * E1 / (K_MEV * t_1) + d * v * (v - 1) / (K_MEV * t_gas))


def exchange_tensor(energy, t_gas, slope, reach=None):
    """Symmetric B with df_i/dt = (1/2) sum_jk B_ijk f_j f_k.

    Unit of rate: the exchange (1,0)->(0,1). Only detailed balance enters.
    """
    size = len(energy)
    gap = np.diff(energy)
    b = np.zeros((size, size, size))
    for v in range(size - 1):
        for w in range(size - 1):
            if reach is not None and abs(v - w) > reach:
                continue
            needed = max(gap[w] - gap[v], 0.0)
            rate = ((v + 1) * (w + 1) * np.exp(-slope * abs(v - w))
                    * np.exp(-needed / (K_MEV * t_gas)))
            b[v + 1, v + 1, w] -= rate
            b[w, v + 1, w] -= rate
            b[v, v + 1, w] += rate
            b[w + 1, v + 1, w] += rate
    return b + b.transpose(0, 2, 1)


def implicit_step(old, h, tensor, linear, depth=0):
    """One backward Euler step; linear=None means a closed gas, for which
    two redundant equations are replaced by the two conserved sums."""
    size = len(old)
    n = np.arange(size)
    f = old.copy()
    for _ in range(15):
        jac = tensor @ f
        rhs = 0.5 * jac @ f
        if linear is not None:
            rhs = rhs + linear @ f
            jac = jac + linear
        residual = (f - old) / h - rhs
        matrix = np.eye(size) / h - jac
        if linear is None:
            matrix[0], residual[0] = 1.0, np.sum(f - old)
            matrix[1], residual[1] = n, n @ (f - old)
        change = np.linalg.solve(matrix, residual)
        f = f - change
        if np.max(np.abs(change) / (np.abs(f) + 1e-25)) < 1e-8:
            if f.min() > 0:
                return f
            break
    assert depth < 10, "implicit step does not converge"
    half = implicit_step(old, h / 2, tensor, linear, depth + 1)
    return implicit_step(half, h / 2, tensor, linear, depth + 1)


def evolve(start, times, tensor, linear=None):
    path = [start]
    for h in np.diff(times):
        path.append(implicit_step(path[-1], h, tensor, linear))
    return np.array(path).T


def boltzmann(energy, temp):
    f = np.exp(-energy / (K_MEV * temp))
    return f / f.sum()


def t1_of(f):
    return E1 / (K_MEV * np.log(f[0] / f[1]))


# ---------- example conditions (rough typical values) ----------
T, T1 = 500.0, 3000.0                                # K
PRESSURE_TORR = 5.0
SLOPE = 0.3               # decay of exchange rate per level of mismatch

# ---------- stationary state of pure exchange, closed ladder ----------
TOP = 24
closed = ladder(TOP)
start = boltzmann(closed, T1)
number = np.arange(TOP + 1)
trial = np.random.default_rng(1).random(TOP + 1)
stationary = []
for reach, t_end in ((None, 1e9), (1, 1e12)):
    tensor = exchange_tensor(closed, T, SLOPE, reach)
    drift = 0.5 * (tensor @ trial) @ trial
    scale = np.sum(np.abs(drift))
    assert abs(drift.sum()) < 1e-9 * scale
    assert abs(number @ drift) < 1e-9 * TOP * scale
    times = np.concatenate(([0.0], np.geomspace(1e-3, t_end, 220)))
    path = evolve(start, times, tensor)
    f = path[:, -1]
    free = np.sum(path * (np.log(path) + closed[:, None] / (K_MEV * T)), 0)
    assert np.max(np.diff(free)) < 1e-7 and free[-1] < free[0] - 1e-4
    log_f = np.log(f / f[0])
    curvature = np.diff(log_f, 2)
    assert np.max(np.abs(curvature - 2 * d / (K_MEV * T))) < 1e-4
    low = int(np.argmin(f))
    assert 0 < low < TOP
    left, mid, right = log_f[low - 1:low + 2]
    vertex = low + 0.5 * (left - right) / (left - 2 * mid + right)
    depth = mid - (left - right) ** 2 / (8 * (left - 2 * mid + right))
    predicted = v_star(T, t1_of(f))
    assert abs(vertex - predicted) < 0.02
    assert abs(low - predicted) < 0.52
    assert abs(depth + d * predicted ** 2 / (K_MEV * T)) < 0.01
    stationary.append((t1_of(f), low, vertex, predicted, depth))
assert abs(stationary[0][0] - stationary[1][0]) < 1.0

# ---------- minimum with the computed levels, no quadratic law ----------
vmin = v_star(T, T1)
quanta = np.diff(levels)
assert np.all(np.diff(quanta) < 0)
target = E1 * (1 - T / T1)
assert quanta[-1] < target < quanta[0]
vmin_levels = 0.5 + np.interp(-target, -quanta, np.arange(len(quanta)))
index = np.arange(N_LEVELS)
log_levels = (-index * E1 / T1 + (index * E1 - levels) / T) / K_MEV
low_levels = int(np.argmin(log_levels))
assert abs(low_levels - vmin_levels) <= 1.0

# ---------- size of neglected effects downstream (rough inputs) ----------
K_VV, K_VT_N, K_VT_N2 = 3e-14, 1e-16, 3e-21          # cm3/s, rough
VT_GROWTH = 0.36                                     # per level, N2 partner
ATOM_FRACTION, WALL_PROB, RADIUS = 0.01, 1e-3, 2.5   # -, -, cm
DIFF_ATM = 0.5                                       # cm2/s at 1 atm, 500 K
STAY = 0.010                                         # s
density = PRESSURE_TORR * const.torr / (const.k * T) * 1e-6
speed = 100 * np.sqrt(8 * const.k * T
                      / (np.pi * 2 * MASS_N14 * const.atomic_mass))
diffusion = DIFF_ATM * const.atm / (PRESSURE_TORR * const.torr)
wall_time = ((RADIUS / 2.405) ** 2 / diffusion
             + 2 * RADIUS * (1 - WALL_PROB / 2) / (speed * WALL_PROB))
wall_rate = 1 / wall_time
vv_rate = density * K_VV


def vt_rate(v):
    return density * v * (ATOM_FRACTION * K_VT_N
                          + K_VT_N2 * np.exp(VT_GROWTH * (v - 1)))


LONG = 40
energy = ladder(LONG)
loss = np.zeros((LONG + 1, LONG + 1))
for v in range(1, LONG + 1):
    down = vt_rate(v)
    up = down * np.exp(-(energy[v] - energy[v - 1]) / (K_MEV * T))
    loss[v, v] -= down + wall_rate
    loss[v - 1, v] += down
    loss[0, v] += wall_rate
    loss[v - 1, v - 1] -= up
    loss[v, v - 1] += up
begin = boltzmann(energy, T1)
long_tensor = vv_rate * exchange_tensor(energy, T, SLOPE)
downstream, step_error = [], 0.0
for linear in (None, loss):
    ends = [evolve(begin, STAY * np.linspace(0, 1, n + 1) ** 2,
                   long_tensor, linear)[:, -1] for n in (400, 800)]
    gap_log = np.abs(np.log(ends[1] / ends[0]))[:26].max()
    step_error = max(step_error, gap_log)
    refined = ends[1] ** 2 / ends[0]     # removes the first-order step error
    downstream.append(refined / refined.sum())
assert step_error < 0.3
no_loss, with_loss = downstream
assert with_loss[25] < no_loss[25]
heating = (begin - no_loss) @ energy / (3.5 * K_MEV)

# ---------- printed numbers ----------
print(f"Curve interpolation error: {interp_error:.4f} meV")
print(f"First quantum E1: {E1:.2f} meV")
print(f"Anharmonicity d: {d:.4f} meV")
print(f"Gas temperature T: {T:.0f} K; T1: {T1:.0f} K")
print(f"kT: {K_MEV*T:.3f} meV; kT1: {K_MEV*T1:.2f} meV")
print(f"Minimum v*: {vmin:.3f}; nearest level: {round(vmin)}")
print(f"Depth ln(N/N0) at v*: {-d*vmin**2/(K_MEV*T):.3f}")
print(f"Formal return to N0 at v: {2*vmin:.2f}")
print("v, Treanor N_v/N_0, Boltzmann at T1 (quadratic levels):")
for v in (1, 5, 10, round(vmin), 20):
    print(f"  {v:2d}  {treanor(v, T, T1):.3e}"
          f"  {np.exp(-energy[v]/(K_MEV*T1)):.3e}")
print(f"Local quantum at minimum: {target:.2f} meV")
print(f"v* from computed levels: {vmin_levels:.3f}")
print(f"Least populated, computed levels: {low_levels}")
print(f"Level 20, computed: {levels[20]:.1f} meV")
print(f"Level 20, quadratic: {energy[20]:.1f} meV")
print(f"Closed kinetic test, levels 0 to {TOP}, start at T1:")
for name, s in zip(("all exchanges", "|v-w|<=1 only"), stationary):
    print(f"  {name}: final T1 {s[0]:.1f} K, lowest level {s[1]}")
    print(f"    vertex {s[2]:.4f}, formula {s[3]:.4f}, depth {s[4]:.4f}")
print(f"Pressure: {PRESSURE_TORR:.0f} Torr; density {density:.3e} cm^-3")
print(f"Rough k: VV {K_VV:.0e}, VT by N {K_VT_N:.0e},"
      f" VT by N2 {K_VT_N2:.0e} cm^3/s")
print(f"Rough N fraction {ATOM_FRACTION}, wall probability {WALL_PROB}")
print(f"Tube radius {RADIUS} cm; diffusion {diffusion:.1f} cm^2/s")
print(f"Rate decay per level {SLOPE}; VT growth per level {VT_GROWTH}")
print(f"Exchange rate (1,0)->(0,1): {vv_rate:.3e} s^-1")
print(f"Wall loss rate: {wall_rate:.2f} s^-1")
print(f"VT rate at v=1: {vt_rate(1):.3f} s^-1")
print(f"VT rate at v=14: {vt_rate(14):.3f}; v=25: {vt_rate(25):.2f} s^-1")
print(f"Downstream time: {STAY*1e3:.0f} ms; ladder 0 to {LONG}")
print(f"Change of ln f on halving time steps: {step_error:.4f}")
for name, f in (("no losses", no_loss), ("with losses", with_loss)):
    t_now = t1_of(f)
    print(f"  {name}: T1 {t_now:.1f} K, v* {v_star(T, t_now):.2f},"
          f" lowest level {int(np.argmin(f))}")
print("v, population/Treanor at own T1: no losses, with losses:")
for v in (2, 5, 10, 14, 20, 25):
    q = [f[v] / f[0] / treanor(v, T, t1_of(f)) for f in (no_loss, with_loss)]
    print(f"  {v:2d}  {q[0]:.3e}  {q[1]:.3e}")
print(f"Gas heating by exchange alone: {heating:.2f} K")
print("OK")
```

It prints:

```
Curve interpolation error: 0.0535 meV
First quantum E1: 289.69 meV
Anharmonicity d: 1.8269 meV
Gas temperature T: 500 K; T1: 3000 K
kT: 43.087 meV; kT1: 258.52 meV
Minimum v*: 13.714; nearest level: 14
Depth ln(N/N0) at v*: -7.975
Formal return to N0 at v: 27.43
v, Treanor N_v/N_0, Boltzmann at T1 (quadratic levels):
   1  3.261e-01  3.261e-01
   5  8.610e-03  4.247e-03
  10  6.176e-04  2.568e-05
  14  3.453e-04  5.564e-07
  20  1.838e-03  2.711e-09
Local quantum at minimum: 241.41 meV
v* from computed levels: 13.381
Least populated, computed levels: 13
Level 20, computed: 5079.4 meV
Level 20, quadratic: 5099.6 meV
Closed kinetic test, levels 0 to 24, start at T1:
  all exchanges: final T1 2674.9 K, lowest level 15
    vertex 15.3200, formula 15.3200, depth -9.9516
  |v-w|<=1 only: final T1 2674.9 K, lowest level 15
    vertex 15.3200, formula 15.3200, depth -9.9516
Pressure: 5 Torr; density 9.656e+16 cm^-3
Rough k: VV 3e-14, VT by N 1e-16, VT by N2 3e-21 cm^3/s
Rough N fraction 0.01, wall probability 0.001
Tube radius 2.5 cm; diffusion 76.0 cm^2/s
Rate decay per level 0.3; VT growth per level 0.36
Exchange rate (1,0)->(0,1): 2.897e+03 s^-1
Wall loss rate: 10.47 s^-1
VT rate at v=1: 0.097 s^-1
VT rate at v=14: 1.789; v=25: 43.36 s^-1
Downstream time: 10 ms; ladder 0 to 40
Change of ln f on halving time steps: 0.0244
  no losses: T1 2786.0 K, v* 14.73, lowest level 40
  with losses: T1 2644.8 K, v* 15.49, lowest level 40
v, population/Treanor at own T1: no losses, with losses:
   2  9.999e-01  1.003e+00
   5  9.982e-01  1.026e+00
  10  9.109e-01  1.102e+00
  14  4.243e-01  6.686e-01
  20  6.234e-04  1.147e-03
  25  1.008e-08  3.536e-08
Gas heating by exchange alone: 0.90 K
OK
```
